# Dirac Brackets and Transverse Photons in Coulomb Gauge: a program that tests the result

```python
"""Dirac brackets of the electromagnetic field with charges in Coulomb gauge.

Result under test: {A_i(x), Pi_j(y)}_D is the transverse delta function, which
has rank two at each nonzero wavevector. Pi = -eps0 E is conjugate to A.
With charges, {p_i, Pi_j(x)}_D = -q times the longitudinal delta function.
phi: scalar potential (zero mean); r, p, q, m: particle variables.
The finite model has a periodic box of side 2 pi, integer wavevectors from
-2 to 2 on each axis, and eps0 = c = hbar = 1. Point charges are band limited.
The constraint matrix is built by differentiation and inverted numerically.
"""
import numpy as np
from scipy.linalg import null_space
from scipy import constants as const

rng = np.random.default_rng(4)
N = 5
M = N**3
L = 2 * np.pi
V = L**3
cell = V / M
X = np.array(list(np.ndindex(N, N, N))) * L / N
K = np.array(list(np.ndindex(N, N, N))) - N // 2
k2 = (K**2).sum(axis=1).astype(float)
nonzero = k2 > 0
inv_k2 = np.zeros(M)
inv_k2[nonzero] = 1 / k2[nonzero]
waves = np.exp(1j * X @ K.T) / np.sqrt(M)
deriv = [((waves * (1j * K[:, i])) @ waves.conj().T).real for i in range(3)]
laplacian = sum(d @ d for d in deriv)
U = null_space(np.ones((1, M)))       # orthonormal zero-mean functions
nz = U.shape[1]
charge = np.array([1.0, -1.0])
mass = np.array([1.0, 2.0])
positions = np.array([[1.0, 2.0, 0.5], [4.0, 3.0, 5.0]])

# Phase vector: phi, A, r, then their momenta pi_phi, Pi, p.
nq = nz + 3 * M + 6
s_phi, s_A, s_r = slice(0, nz), slice(nz, nz + 3*M), slice(nz + 3*M, nq)
s_pi = slice(nq, nq + nz)
s_Pi = slice(nq + nz, nq + nz + 3*M)
s_p = slice(nq + nz + 3*M, 2*nq)


def unpack(z):
    return (z[s_phi], z[s_A].reshape(3, M), z[s_r].reshape(2, 3),
            z[s_pi], z[s_Pi].reshape(3, M), z[s_p].reshape(2, 3))


def point_delta(r):
    """Band-limited periodic delta function centred at r, on the grid."""
    u = X - r
    return np.prod(1 + 2*np.cos(u) + 2*np.cos(2*u), axis=1) / V


def div(F):
    return sum(deriv[i] @ F[i] for i in range(3))


def curl(F):
    return np.array([deriv[1] @ F[2] - deriv[2] @ F[1],
                     deriv[2] @ F[0] - deriv[0] @ F[2],
                     deriv[0] @ F[1] - deriv[1] @ F[0]])


def constraints(z):
    f, A, r, g, Pi, p = unpack(z)
    rho = sum(charge[a] * point_delta(r[a]) for a in range(2))
    return np.concatenate([g, U.T @ (div(Pi) + rho), U.T @ div(A),
                           U.T @ (laplacian @ (U @ f) + rho)])


def kinetic_momentum(z):
    f, A, r, g, Pi, p = unpack(z)
    return np.concatenate([p[a] - charge[a]*cell*(A @ point_delta(r[a]))
                           for a in range(2)])


def hamiltonian(z):
    f, A, r, g, Pi, p = unpack(z)
    phi = U @ f
    rho = sum(charge[a] * point_delta(r[a]) for a in range(2))
    mv = kinetic_momentum(z).reshape(2, 3)
    matter = sum((mv[a]**2).sum() / (2*mass[a]) for a in range(2))
    B = curl(A)
    grad_phi = np.array([d @ phi for d in deriv])
    density = (Pi**2 + B**2).sum(axis=0)/2 - (Pi*grad_phi).sum(axis=0)
    return matter + cell * (density + rho*phi).sum()


def jacobian(function, z):
    """Complex-step derivative with respect to every phase variable."""
    columns = []
    for n in range(len(z)):
        shifted = z.astype(complex)
        shifted[n] += 1e-30j
        columns.append(np.imag(function(shifted)) / 1e-30)
    return np.array(columns).T


def close(a, b, tol=1e-9):
    return np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol


# Derived plane-wave formulas.
P_long = K[:, :, None] * K[:, None, :] * inv_k2[:, None, None]
P_trans = np.eye(3)[None, :, :] - P_long
T = np.zeros((3, M, 3, M))
for i in range(3):
    for j in range(3):
        T[i, :, j, :] = ((waves*P_trans[:, i, j]) @ waves.conj().T).real
T = T.reshape(3*M, 3*M)
phi_C = sum(charge[a] * np.cos((X - positions[a]) @ K.T) @ inv_k2
            for a in range(2)) / V

# A point on the constraint surface and a generic point off it.
z = np.zeros(2*nq)
z[s_phi] = U.T @ phi_C
z[s_A] = T @ rng.normal(size=3*M)
z[s_r] = positions.ravel()
Pi_T = T @ rng.normal(size=3*M)
Pi_L = np.array([d @ phi_C for d in deriv]).ravel()
z[s_Pi] = Pi_T + Pi_L
z[s_p] = rng.normal(size=6)
assert close(constraints(z), 0)
z_off = rng.normal(size=2*nq)
z_off[s_r] = positions.ravel()

# Poisson matrix, constraint matrix and Dirac matrix.
S = np.diag(np.concatenate([np.full(nz + 3*M, 1/cell), np.ones(6)]))
J = np.block([[np.zeros((nq, nq)), S], [-S, np.zeros((nq, nq))]])
G = jacobian(constraints, z)
C = G @ J @ G.T
dirac = J - (J @ G.T) @ np.linalg.solve(C, G @ J)

# Derived block structure of the constraint matrix.
lap_modes = (U.T @ ((waves * (-k2)) @ waves.conj().T).real @ U) / cell
expected_C = np.zeros_like(C)
b = [slice(n*nz, (n+1)*nz) for n in range(4)]
expected_C[b[1], b[2]] = lap_modes
expected_C[b[2], b[1]] = -lap_modes
expected_C[b[3], b[0]] = lap_modes
expected_C[b[0], b[3]] = -lap_modes
assert close(C, expected_C)

# Preservation of constraints, tested away from the constraint surface.
chi = constraints(z_off)
chi_dot = G @ J @ jacobian(hamiltonian, z_off)
assert close(chi_dot[b[0]], -chi[b[1]], 1e-8)
assert close(chi_dot[b[1]], 0, 1e-8)
assert close(chi_dot[b[2]], chi[b[1]] - chi[b[3]], 1e-8)

# Field brackets and the number of polarizations at every wavevector.
AP = dirac[s_A, s_Pi]
assert close(AP, T/cell)
for block in (dirac[s_A, s_A], dirac[s_Pi, s_Pi], dirac[s_p, s_p],
              dirac[s_p, s_A], dirac[s_r, s_Pi], dirac[s_phi, s_Pi]):
    assert close(block, 0)
assert close(dirac[s_r, s_p], np.eye(6))
AP4 = AP.reshape(3, M, 3, M)
symbols = np.zeros((M, 3, 3), dtype=complex)
for i in range(3):
    for j in range(3):
        transformed = AP4[i, :, j, :] @ waves
        symbols[:, i, j] = cell * (waves.conj()*transformed).sum(axis=0)
for n in range(M):
    values = np.linalg.eigvalsh(symbols[n])
    assert close(values, [0, 1, 1] if nonzero[n] else [1, 1, 1])
    assert close(symbols[n] @ K[n], 0)
rank = np.linalg.matrix_rank(dirac, tol=1e-8)
assert rank == 2*nq - len(chi)

# Matter-field brackets, including the gauge-invariant combination.
kin_grad = jacobian(kinetic_momentum, z)
assert close(kin_grad @ J @ G[b[1]].T, 0)
p_Pi = dirac[s_p, s_Pi].reshape(2, 3, 3, M)
mv_Pi = (kin_grad @ dirac[:, s_Pi]).reshape(2, 3, 3, M)
p_phi = (dirac[s_p, s_phi] @ U.T).reshape(2, 3, M)
for a in range(2):
    phase = (X - positions[a]) @ K.T
    delta_L = np.einsum('xk,kij->ijx', np.cos(phase), P_long) / V
    assert close(p_Pi[a], -charge[a]*delta_L)
    local = np.eye(3)[:, :, None] * point_delta(positions[a])
    assert close(mv_Pi[a], -charge[a]*local)
    slope = (np.sin(phase) @ (K*inv_k2[:, None])).T * charge[a] / V
    assert close(p_phi[a], -slope)
assert close(dirac[s_p, s_Pi] @ T, 0)

# Dirac flow against Maxwell's equations and the Lorentz force.
flow = dirac @ jacobian(hamiltonian, z)
f, A, r, g, Pi, p = unpack(z)
velocity = kinetic_momentum(z).reshape(2, 3) / mass[:, None]
current = sum(charge[a]*np.outer(velocity[a], point_delta(r[a]))
              for a in range(2))
B = curl(A)
assert close(flow[s_A], Pi_T, 1e-8)
assert close(flow[s_Pi].reshape(3, M), current - curl(B), 1e-8)
assert close(flow[s_r].reshape(2, 3), velocity, 1e-8)
force = (kin_grad @ flow).reshape(2, 3)
for a in range(2):
    weight = cell * point_delta(r[a])
    lorentz = charge[a]*(-Pi @ weight + np.cross(velocity[a], B @ weight))
    assert close(force[a], lorentz, 1e-8)

# Reduced Hamiltonian: instantaneous Coulomb energy plus transverse field.
rho_k = np.exp(-1j * K @ positions.T) @ charge
coulomb = (np.abs(rho_k)**2 * inv_k2).sum() / (2*V)
matter = sum(mass[a]*(velocity[a]**2).sum()/2 for a in range(2))
reduced = matter + coulomb + cell*((Pi_T**2).sum() + (B**2).sum())/2
full = hamiltonian(z)
assert close(full, reduced, 1e-8)

# Free-field frequencies generated by the Dirac bracket.
curl_matrix = np.array([curl(e.reshape(3, M)).ravel()
                        for e in np.eye(3*M)]).T
omega2 = np.linalg.eigvals(cell*AP @ curl_matrix @ curl_matrix)
shell_vectors = int((k2 == 9).sum())
shell_oscillators = int((np.abs(omega2 - 9) < 1e-6).sum())
assert shell_oscillators == 2*shell_vectors


def polarizations(k):
    axis = np.eye(3)[np.argmin(np.abs(k))]
    first = np.cross(k, axis)
    first /= np.linalg.norm(first)
    return first, np.cross(k/np.linalg.norm(k), first)


# Photon mode expansion: commutator and energy.
modes, omegas = [], []
for n in np.flatnonzero(nonzero):
    w = np.sqrt(k2[n])
    for e in polarizations(K[n]):
        modes.append(np.outer(e, np.exp(1j*X @ K[n])).ravel()
                     / np.sqrt(2*w*V))
        omegas.append(w)
modes, omegas = np.array(modes), np.array(omegas)
Pi_modes = -1j * omegas[:, None] * modes
commutator = modes.T @ Pi_modes.conj() - modes.conj().T @ Pi_modes
uniform = np.kron(np.eye(3), np.ones((M, M))) / V
assert close(commutator, 1j*(AP - uniform))
amp = rng.normal(size=len(omegas)) + 1j*rng.normal(size=len(omegas))
A_m = 2*np.real(amp @ modes).reshape(3, M)
Pi_m = 2*np.real(amp @ Pi_modes)
energy = cell*((Pi_m**2).sum() + (curl(A_m)**2).sum())/2
assert abs(energy/(omegas*np.abs(amp)**2).sum() - 1) < 1e-10

# Oscillator ground state by grid diagonalization, without ladder operators.
step = 0.25
grid = np.arange(-40, 41)
diff = grid[:, None] - grid[None, :]
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2/6, (-1.0)**np.abs(diff)/safe**2)/step**2
levels, states = np.linalg.eigh(kin + np.diag((grid*step)**2/2))
p_square = 2 * states[:, 0] @ kin @ states[:, 0]
assert close(levels[:3], [0.5, 1.5, 2.5], 1e-8)

# Transverse delta in free space, applied to a stretched Gaussian.
nodes, weights = np.polynomial.legendre.leggauss(200)
wa, wb = 1.0, 2.0
kr, kw = 6*(nodes + 1), 6*weights
width = wa**2*(1 - nodes**2) + wb**2*nodes**2
gauss_k = wa**2*wb*(2*np.pi)**-1.5*np.exp(-kr[:, None]**2*width/2)
smear_k = 2*np.pi*(kw*kr**2) @ gauss_k @ (weights*(1 - nodes**2))
rr, rw = 12*(nodes + 1), 12*weights
inv_width = (1 - nodes**2)/wa**2 + nodes**2/wb**2
gauss_r = np.exp(-rr[:, None]**2*inv_width/2)
angular = gauss_r @ (weights*(1 - 3*nodes**2))
smear_r = 2/3 - 0.5*(rw/rr) @ angular
assert close(smear_k, smear_r, 1e-8)

# Worked photon mode in physical units.
n_vec = np.array([1, 2, 2])
index = int(np.flatnonzero((K == n_vec).all(axis=1))[0])
side = 1e-6
k_phys = 2*np.pi*np.linalg.norm(n_vec)/side
omega = const.c*k_phys
E_rms = np.sqrt(p_square*const.hbar*omega/(const.epsilon_0*side**3))
E_formula = np.sqrt(const.hbar*omega/(2*const.epsilon_0*side**3))
assert abs(E_rms/E_formula - 1) < 1e-8

print("FINITE MODEL (eps0 = c = hbar = 1, box side 2 pi)")
print("Grid points:", M, " nonzero wavevectors:", int(nonzero.sum()))
print("Phase-space dimension:", 2*nq)
print("Number of constraints:", len(chi))
print("Rank of Dirac matrix:", rank)
print("Wavevectors with |k| = 3 kept on the grid:", shell_vectors)
print("Oscillators with omega = 3:", shell_oscillators)
print("Largest error of transverse bracket: %.1e"
      % np.max(np.abs(AP - T/cell)))
print("Full Hamiltonian at a random point on constraint surface: %.6f" % full)
print("Reduced Hamiltonian at the same point: %.6f" % reduced)
print("Coulomb energy with band-limited self-energy: %.6f" % coulomb)
site = int(np.flatnonzero(np.isclose(X, L/N).all(axis=1))[0])
print("MATTER-FIELD BRACKET, charge +1 (model units)")
print("Charge position:", positions[0])
print("Field point:", np.round(X[site], 4))
for j, name in ((0, "xx"), (1, "xy")):
    whole, long_part = mv_Pi[0, 0, j, site], p_Pi[0, 0, j, site]
    print(name, "longitudinal part {p,Pi}_D: %.6f" % long_part)
    print(name, "transverse part -q{A(r),Pi}_D: %.6f" % (whole-long_part))
    print(name, "sum {p-qA(r),Pi}_D: %.6f" % (round(whole, 12) + 0.0))
print("FREE-SPACE TRANSVERSE DELTA, zz component at the origin")
print("Gaussian widths (x,y) and z: %.1f, %.1f (model length)" % (wa, wb))
print("Wavevector integral: %.8f (dimensionless)" % smear_k)
print("Real-space integral: %.8f (dimensionless)" % smear_r)
print("PHOTON MODE n = (1,2,2), cubic box")
for row in symbols[index].real:
    print("Projector row: %.6f %.6f %.6f" % tuple(row))
for e in polarizations(n_vec):
    print("Polarization vector: %.6f %.6f %.6f" % tuple(e))
print("Box side: %.3f micrometre" % (side*1e6))
print("Wavenumber |k|: %.5e 1/m" % k_phys)
print("Wavelength: %.3f nm" % (2*np.pi/k_phys*1e9))
print("Angular frequency: %.5e rad/s" % omega)
print("Photon energy: %.5f eV" % (const.hbar*omega/const.e))
print("Ground-state P^2/(hbar omega): %.8f" % p_square)
print("Vacuum rms E, one polarization: %.5e V/m" % E_rms)
print("Vacuum rms A, one polarization: %.5e V s/m" % (E_rms/omega))
print("PASS")
```

It prints:

```
FINITE MODEL (eps0 = c = hbar = 1, box side 2 pi)
Grid points: 125  nonzero wavevectors: 124
Phase-space dimension: 1010
Number of constraints: 496
Rank of Dirac matrix: 514
Wavevectors with |k| = 3 kept on the grid: 24
Oscillators with omega = 3: 48
Largest error of transverse bracket: 3.3e-16
Full Hamiltonian at a random point on constraint surface: 1760.559002
Reduced Hamiltonian at the same point: 1760.559002
Coulomb energy with band-limited self-energy: 0.126583
MATTER-FIELD BRACKET, charge +1 (model units)
Charge position: [1.  2.  0.5]
Field point: [1.2566 1.2566 1.2566]
xx longitudinal part {p,Pi}_D: -0.061599
xx transverse part -q{A(r),Pi}_D: -0.066303
xx sum {p-qA(r),Pi}_D: -0.127902
xy longitudinal part {p,Pi}_D: -0.020720
xy transverse part -q{A(r),Pi}_D: 0.020720
xy sum {p-qA(r),Pi}_D: 0.000000
FREE-SPACE TRANSVERSE DELTA, zz component at the origin
Gaussian widths (x,y) and z: 1.0, 2.0 (model length)
Wavevector integral: 0.82643600 (dimensionless)
Real-space integral: 0.82643600 (dimensionless)
PHOTON MODE n = (1,2,2), cubic box
Projector row: 0.888889 -0.222222 -0.222222
Projector row: -0.222222 0.555556 -0.444444
Projector row: -0.222222 -0.444444 0.555556
Polarization vector: 0.000000 0.707107 -0.707107
Polarization vector: -0.942809 0.235702 0.235702
Box side: 1.000 micrometre
Wavenumber |k|: 1.88496e+07 1/m
Wavelength: 333.333 nm
Angular frequency: 5.65095e+15 rad/s
Photon energy: 3.71953 eV
Ground-state P^2/(hbar omega): 0.50000000
Vacuum rms E, one polarization: 1.83447e+05 V/m
Vacuum rms A, one polarization: 3.24629e-11 V s/m
PASS
```
